**Born charge from the LO-TO splitting of a cubic diatomic crystal**

The program evaluates $|Z^*|=\sqrt{\varepsilon_0\varepsilon_\infty\mu V(\omega_{LO}^2-\omega_{TO}^2)}/e$, where $\varepsilon_\infty$ is the clamped-ion dielectric constant, $\mu$ the reduced mass, $V$ the primitive-cell volume, and $\omega_{LO}$ and $\omega_{TO}$ the optical angular frequencies. It tests the formula on a zincblende lattice of polarizable point ions with round, dimensionless parameters that do not represent GaAs. Ewald sums at a small wavevector give the frequencies, the Born charge and the dielectric constant of this lattice without use of the splitting formula. The program asserts that the formula recovers the Born charge to a relative tolerance of $10^{-4}$ for two wavevector directions; both print 3.3751. It also asserts that the two sublattices carry opposite charges, that the two TO modes are degenerate and that the highest mode is longitudinal, within stated tolerances. For the GaAs data the output gives $|Z^*|=2.202$, and a second evaluation in Hartree atomic units is asserted to agree. The output also shows the effect of shifting the LO wavenumber by 1 cm⁻¹ and the wrong values obtained with the cubic-cell volume or without $\varepsilon_\infty$.

## Program and output

```python
"""Born effective charge from LO-TO splitting in a cubic diatomic crystal.

Result under test:
  |Z*| = sqrt(eps_inf * mu * V * (w_LO^2 - w_TO^2) / C)
C = e^2/eps0 in SI units, or 4*pi in Gaussian-type units with e = 1.
eps_inf: clamped-ion dielectric constant; mu: reduced mass;
V: primitive-cell volume; w_LO, w_TO: angular optical frequencies.
The test lattice consists of polarizable point ions on zincblende sites.
Its Z*, eps_inf and frequencies are computed separately from Ewald sums.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import erfc


def born_charge(square_difference, mass, volume, eps_inf, coupling):
    return np.sqrt(eps_inf * mass * volume * square_difference / coupling)


# Dimensionless zincblende test lattice, cubic lattice constant 1
cell = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
cell_volume = abs(np.linalg.det(cell))
sites = np.array([[0, 0, 0], [0.25, 0.25, 0.25]])
integers = np.array(list(itertools.product(range(-6, 7), repeat=3)))
lattice_vectors = integers @ cell
reciprocal_vectors = integers @ (2 * np.pi * np.linalg.inv(cell).T)


def dipole_field_matrix(q, eta):
    """Field at each sublattice per dipole amplitude, including q."""
    field = np.zeros((2, 3, 2, 3), complex)
    k = reciprocal_vectors + q
    k2 = np.sum(k**2, axis=1)
    for s in range(2):
        for t in range(2):
            offset = sites[s] - sites[t]
            weight = np.exp(-k2 / (4 * eta**2)) / k2
            weight = weight * np.exp(1j * reciprocal_vectors @ offset)
            block = -4 * np.pi / cell_volume * (k.T * weight) @ k
            r = offset - lattice_vectors
            r = r[np.linalg.norm(r, axis=1) > 1e-9]
            d = np.linalg.norm(r, axis=1)
            gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * d)**2)
            b = erfc(eta * d) / d**3 + gauss / d**2
            c = (3 * erfc(eta * d) / d**5
                 + gauss * (2 * eta**2 + 3 / d**2) / d**2)
            phase = np.exp(-1j * r @ q)
            block = block + (r.T * (c * phase)) @ r
            block = block - np.eye(3) * np.sum(b * phase)
            if s == t:
                block = block + np.eye(3) * 4 * eta**3 / (3 * np.sqrt(np.pi))
            field[s, :, t, :] = block
    return field.reshape(6, 6)


ion_charge = 1.0
polarizabilities = np.array([0.012, 0.030])
ion_masses = np.array([2.0, 3.0])
spring = 80.0
charge_matrix = np.diag(np.repeat([ion_charge, -ion_charge], 3))
alpha_matrix = np.diag(np.repeat(polarizabilities, 3))
inverse_root_mass = np.diag(np.repeat(1 / np.sqrt(ion_masses), 3))
spring_matrix = spring * np.kron([[1, -1], [-1, 1]], np.eye(3))
model_mass = ion_masses.prod() / ion_masses.sum()
model_results = []

for direction, transverse in [([1, 0, 0], [0, 1, 0]),
                              ([1, 2, 3], [2, -1, 0])]:
    q_hat = np.array(direction) / np.linalg.norm(direction)
    e_hat = np.array(transverse) / np.linalg.norm(transverse)
    q = 2 * np.pi * 1e-4 * q_hat
    field = dipole_field_matrix(q, 4.0)
    assert np.allclose(field, dipole_field_matrix(q, 3.5), atol=1e-6)
    response = np.linalg.inv(np.eye(6) - alpha_matrix @ field)

    # Transverse displacement: no macroscopic field accompanies the dipole
    charges = []
    for s in range(2):
        displacement = np.zeros((2, 3))
        displacement[s] = e_hat
        dipoles = response @ charge_matrix @ displacement.ravel()
        charges.append((dipoles.reshape(2, 3).sum(axis=0) @ e_hat).real)
    assert abs(charges[0] + charges[1]) < 1e-4

    # Clamped ions in an applied longitudinal field of unit strength
    dipoles = response @ alpha_matrix @ np.tile(q_hat, 2)
    polarization = (dipoles.reshape(2, 3).sum(axis=0) @ q_hat).real
    polarization /= cell_volume
    model_eps = 1 / (1 - 4 * np.pi * polarization)

    force_constants = (spring_matrix
                       - charge_matrix @ field @ response @ charge_matrix)
    dynamical = inverse_root_mass @ force_constants @ inverse_root_mass
    assert np.allclose(dynamical, dynamical.conj().T, atol=1e-7)
    squares, modes = np.linalg.eigh(dynamical)
    assert np.max(np.abs(squares[:3])) < 1e-3
    assert abs(squares[3] - squares[4]) < 1e-3
    longitudinal_part = np.sum(np.abs(modes[:, 5].reshape(2, 3) @ q_hat)**2)
    assert abs(longitudinal_part - 1) < 1e-4
    recovered = born_charge(squares[5] - squares[4], model_mass,
                            cell_volume, model_eps, 4 * np.pi)
    assert abs(recovered / abs(charges[0]) - 1) < 1e-4
    model_results.append((charges[0], model_eps, squares[4],
                          squares[5], recovered))
assert np.allclose(model_results[0], model_results[1], rtol=1e-4)

# GaAs input data; the atomic weights complete the data of the exercise
nu_to, nu_lo = 268.0, 292.0
eps_inf = 10.9
lattice_constant = 5.65
mass_ga, mass_as = 69.723, 74.922
reduced_mass_u = mass_ga * mass_as / (mass_ga + mass_as)
volume_angstrom = lattice_constant**3 / 4
reduced_mass = reduced_mass_u * const.atomic_mass
volume = volume_angstrom * const.angstrom**3
coupling_si = const.e**2 / const.epsilon_0
to_angular = 2 * np.pi * const.c * 100


def gaas_charge(lo_wavenumber):
    difference = to_angular**2 * (lo_wavenumber**2 - nu_to**2)
    return born_charge(difference, reduced_mass, volume,
                       eps_inf, coupling_si)


omega_to, omega_lo = to_angular * nu_to, to_angular * nu_lo
difference_si = omega_lo**2 - omega_to**2
z_star = gaas_charge(nu_lo)
assert abs(z_star - 2.2) < 0.05

# Independent unit conversion through Hartree atomic units
hartree_wavenumber = const.value("hartree-inverse meter relationship") / 100
bohr = const.value("Bohr radius")
z_atomic = born_charge((nu_lo**2 - nu_to**2) / hartree_wavenumber**2,
                       reduced_mass / const.m_e, volume / bohr**3,
                       eps_inf, 4 * np.pi)
assert abs(z_atomic / z_star - 1) < 1e-7

z_cubic_cell = born_charge(difference_si, reduced_mass, 4 * volume,
                           eps_inf, coupling_si)
z_unscreened = born_charge(difference_si, reduced_mass, volume,
                           1.0, coupling_si)

print("GaAs inputs")
print(f"TO wavenumber: {nu_to:.0f} cm^-1")
print(f"LO wavenumber: {nu_lo:.0f} cm^-1")
print(f"eps_inf: {eps_inf:.1f} (dimensionless)")
print(f"lattice constant: {lattice_constant:.2f} angstrom")
print(f"Ga atomic mass: {mass_ga:.3f} u")
print(f"As atomic mass: {mass_as:.3f} u")
print("GaAs calculation")
print(f"reduced mass: {reduced_mass_u:.3f} u")
print(f"reduced mass: {reduced_mass:.4e} kg")
print(f"primitive-cell volume: {volume_angstrom:.3f} angstrom^3")
print(f"primitive-cell volume: {volume:.4e} m^3")
print(f"omega_TO: {omega_to:.4e} rad/s")
print(f"omega_LO: {omega_lo:.4e} rad/s")
print(f"wavenumber-square difference: {nu_lo**2 - nu_to**2:.0f} cm^-2")
print(f"omega-square difference: {difference_si:.4e} s^-2")
print(f"e^2/eps0: {coupling_si:.4e} N m^2")
print(f"Z* squared: {z_star**2:.3f} (dimensionless)")
print(f"Born charge magnitude: {z_star:.3f} e")
print(f"Born charge magnitude: {z_star * const.e:.3e} C")
print(f"Born charge, LO lower by 1 cm^-1: {gaas_charge(nu_lo - 1):.3f} e")
print(f"Born charge, LO higher by 1 cm^-1: {gaas_charge(nu_lo + 1):.3f} e")
print(f"wrong value with cubic-cell volume: {z_cubic_cell:.3f} e")
print(f"wrong value with eps_inf omitted: {z_unscreened:.3f} e")
print("Polarizable-ion test lattice (dimensionless model units)")
print(f"bare ion charge: {ion_charge:.1f}")
for label, result in zip(("q along 100", "q along 123"), model_results):
    print(f"{label}: Z* from dipole response: {result[0]:.4f}")
    print(f"{label}: eps_inf from field response: {result[1]:.4f}")
    print(f"{label}: omega_TO squared: {result[2]:.4f}")
    print(f"{label}: omega_LO squared: {result[3]:.4f}")
    print(f"{label}: Z* recovered from splitting: {result[4]:.4f}")
print("OK")
```

Output:

```
GaAs inputs
TO wavenumber: 268 cm^-1
LO wavenumber: 292 cm^-1
eps_inf: 10.9 (dimensionless)
lattice constant: 5.65 angstrom
Ga atomic mass: 69.723 u
As atomic mass: 74.922 u
GaAs calculation
reduced mass: 36.115 u
reduced mass: 5.9970e-26 kg
primitive-cell volume: 45.091 angstrom^3
primitive-cell volume: 4.5091e-29 m^3
omega_TO: 5.0482e+13 rad/s
omega_LO: 5.5003e+13 rad/s
wavenumber-square difference: 13440 cm^-2
omega-square difference: 4.7687e+26 s^-2
e^2/eps0: 2.8992e-27 N m^2
Z* squared: 4.848 (dimensionless)
Born charge magnitude: 2.202 e
Born charge magnitude: 3.528e-19 C
Born charge, LO lower by 1 cm^-1: 2.154 e
Born charge, LO higher by 1 cm^-1: 2.249 e
wrong value with cubic-cell volume: 4.404 e
wrong value with eps_inf omitted: 0.667 e
Polarizable-ion test lattice (dimensionless model units)
bare ion charge: 1.0
q along 100: Z* from dipole response: 3.3751
q along 100: eps_inf from field response: 8.1254
q along 100: omega_TO squared: 19.5407
q along 100: omega_LO squared: 78.2663
q along 100: Z* recovered from splitting: 3.3751
q along 123: Z* from dipole response: 3.3751
q along 123: eps_inf from field response: 8.1254
q along 123: omega_TO squared: 19.5407
q along 123: omega_LO squared: 78.2663
q along 123: Z* recovered from splitting: 3.3751
OK
```
